# Zigzag diffusion path of a two-phase ternary couple: a numerical check

```python
"""
Result under test: in a two-phase ternary diffusion couple with effective
diffusivity D = D0*[[1,1],[0,0]] and terminal difference (0.1,0.1), the path is
a zigzag. Its outer legs are error-function profiles along (1,0); its middle leg
is a jump (-0.1,+0.1) along a tie-line, fixed at the contact plane x = 0.
Symbols: C = (C1,C2) average mole fractions; u = C1+C2 labels the tie-line;
matrix phase (u,0), precipitate (u-w,w); f precipitate fraction; D0 diffusivity.
Lengths in um, times in s, unless a label says otherwise.
"""
import numpy as np
from scipy.constants import R as gas_constant
from scipy.optimize import fsolve
from scipy.special import erf

D0 = 0.01
hours = 100.0
time = hours * 3600.0
temperature = 700.0
w = 0.3
left = np.array([0.3, 0.1])
right = np.array([0.4, 0.2])
delta = right - left
unit_matrix = np.array([[1.0, 1.0], [0.0, 0.0]])
half_length = 600.0
diffusion_length = 2 * np.sqrt(D0 * time)


def lever_rule(C):
    """Solve the two phase balances for tie-line label u and fraction f."""
    def balance(v):
        u, f = v
        matrix_phase = np.array([u, 0.0])
        precipitate = np.array([u - w, w])
        return (1 - f) * matrix_phase + f * precipitate - C
    return fsolve(balance, [0.5, 0.5], xtol=1e-13)


def simulate(matrix, scale_left=1.0, scale_right=1.0, cells=400):
    """Explicit finite volumes: only conservation and J = -D grad C."""
    dx = 2 * half_length / cells
    x = -half_length + dx * (np.arange(cells) + 0.5)
    C = np.where(x < 0, left[:, None], right[:, None])
    scale = np.where(x < 0, scale_left, scale_right)
    face = 2 * scale[1:] * scale[:-1] / (scale[1:] + scale[:-1])
    steps = int(np.ceil(time / (0.25 * dx**2 / D0)))
    dt = time / steps
    flux = np.zeros((2, cells + 1))
    for _ in range(steps):
        flux[:, 1:-1] = -D0 * face * (matrix @ np.diff(C, axis=1)) / dx
        C = C - dt / dx * np.diff(flux, axis=1)
    flux[:, 1:-1] = -D0 * face * (matrix @ np.diff(C, axis=1)) / dx
    return x, C, flux[:, cells // 2]


def contact_limits(C):
    """Linear extrapolation of cell values to x = 0 from each side."""
    n = C.shape[1] // 2
    return (1.5 * C[:, n - 1] - 0.5 * C[:, n - 2],
            1.5 * C[:, n] - 0.5 * C[:, n + 1])


def split(matrix):
    """Diffusing part and jump part of the terminal difference."""
    diffusing = matrix @ delta / np.trace(matrix)
    return diffusing, delta - diffusing


def profile(x):
    diffusing, jump = split(unit_matrix)
    return ((left + right)[:, None] / 2
            + 0.5 * np.outer(diffusing, erf(x / diffusion_length))
            + 0.5 * np.outer(jump, np.sign(x)))


# Effective matrix from the phase diagram: derivative of matrix composition
h = 1e-3
middle = (left + right) / 2
jacobian = np.zeros((2, 2))
for j in range(2):
    shift = h * np.eye(2)[j]
    jacobian[0, j] = (lever_rule(middle + shift)[0]
                      - lever_rule(middle - shift)[0]) / (2 * h)
assert np.allclose(jacobian, unit_matrix, atol=1e-7)

# Corners, and their common tie-line found from the phase balances
diffusing, jump = split(unit_matrix)
corner_left = left + diffusing / 2
corner_right = right - diffusing / 2
states = [lever_rule(C) for C in (left, corner_left, corner_right, right)]
assert abs(states[1][0] - states[2][0]) < 1e-9
assert all(0 < f < 1 and u >= w for u, f in states)
eigenvalues, eigenvectors = np.linalg.eig(unit_matrix)
amplitudes = np.linalg.solve(eigenvectors, delta)
null = int(np.argmin(abs(eigenvalues)))
assert np.allclose(amplitudes[null] * eigenvectors[:, null], jump, atol=1e-12)

# Full profile against finite volumes, with grid refinement
errors = []
for cells in (200, 400):
    x, C, contact_flux = simulate(unit_matrix, cells=cells)
    errors.append(np.max(abs(C - profile(x))))
assert errors[1] < 1e-4 and errors[0] / errors[1] > 3
sim_left, sim_right = contact_limits(C)
assert np.allclose(sim_left, corner_left, atol=1e-4)
assert np.allclose(sim_right, corner_right, atol=1e-4)
steps_C2 = abs(np.diff(C[1]))
assert np.argmax(steps_C2) == len(x) // 2 - 1
assert np.sum(steps_C2 > 1e-12) == 1

# Flux through the contact plane is uphill in C1, downhill in u
delta_u = delta.sum()
flux_formula = -D0 * delta_u / (2 * np.sqrt(np.pi * D0 * time))
assert abs(contact_flux[0] / flux_formula - 1) < 1e-3
assert contact_flux[0] * (sim_right - sim_left)[0] > 0
n = len(x) // 2
assert contact_flux[0] * (C[:, n].sum() - C[:, n - 1].sum()) < 0
assert np.all(np.diff(C[0, :n]) > -1e-12) and np.all(np.diff(C[0, n:]) > -1e-12)
transfer_formula = delta_u * np.sqrt(D0 * time / np.pi)
transfer_sim = np.sum(C[0, :n] - left[0]) * (x[1] - x[0])
assert abs(transfer_sim / transfer_formula - 1) < 2e-3

# A small second eigenvalue spreads the jump and rounds the corner
spread = []
for eps in (0.04, 0.01):
    xe, Ce, _ = simulate(np.array([[1.0, 1.0 - eps], [0.0, eps]]))
    faces = 0.5 * (xe[1:] + xe[:-1])
    width = np.sqrt(np.sum(np.diff(Ce[1]) * faces**2) / delta[1])
    assert abs(width / np.sqrt(2 * eps * D0 * time) - 1) < 1e-5
    spread.append((eps, width, Ce[0, xe < 0].max()))
assert spread[0][2] < spread[1][2] < corner_left[0]

# Diffusivity that depends on phase fraction: blocking spheres (Maxwell)
g = [2 * (1 - f) / (2 + f) for f in (states[0][1], states[3][1])]
mean_g = np.sqrt(g[0] * g[1])
gl, gr = g[0] / mean_g, g[1] / mean_g
u_star = ((np.sqrt(gl) * left.sum() + np.sqrt(gr) * right.sum())
          / (np.sqrt(gl) + np.sqrt(gr)))
_, Cg, _ = simulate(unit_matrix, gl, gr)
g_left, g_right = contact_limits(Cg)
assert abs(g_left.sum() - u_star) < 3e-4
assert abs(g_right.sum() - u_star) < 3e-4
assert np.allclose(g_right - g_left, jump, atol=3e-4)

# Component 2 slightly mobile: rank-one matrix with a small second row
mobility = 0.01
mobile_matrix = np.array([[1.0, 1.0], [mobility, mobility]])
mobile_jump = split(mobile_matrix)[1]
_, Cm, _ = simulate(mobile_matrix)
m_left, m_right = contact_limits(Cm)
assert np.allclose(m_right - m_left, mobile_jump, atol=1e-4)

# Sizes of other neglected effects, from stated model inputs
spacing, radius, slow_ratio = 2.0, 1.0, 0.01
matrix_time = spacing**2 / D0
particle_time = radius**2 / (slow_ratio * D0)
surface_energy, molar_volume = 0.3, 1.4e-5
capillary = (2 * surface_energy * molar_volume
             / (radius * 1e-6 * gas_constant * temperature))
imbalance = 0.1
marker_shift = 2 * time * imbalance * abs(flux_formula)


def pair(v):
    return f"({v[0]:.4f}, {v[1]:.4f})"


print(f"D0 = {D0:.3f} um^2/s = {D0 * 1e-12:.1e} m^2/s")
print(f"time = {hours:.0f} h, temperature = {temperature:.0f} K")
print(f"precipitate content of component 2, w = {w:.2f}")
print(f"diffusion length 2 sqrt(D0 t) = {diffusion_length:.1f} um")
print("eigenvalues of D/D0 =", np.round(eigenvalues, 6))
print("diffusing part of difference =", pair(diffusing))
print("tie-line jump, right minus left =", pair(jump))
names = ("left end", "left corner", "right corner", "right end")
for name, C0, (u, f) in zip(names, (left, corner_left, corner_right, right),
                            states):
    print(f"{name}: C = {pair(C0)}, u = {u:.4f}, f = {f:.4f}")
u_c = states[1][0]
print("contact tie-line, matrix end =", pair((u_c, 0.0)))
print("contact tie-line, precipitate end =", pair((u_c - w, w)))
print("finite-volume left corner =", pair(sim_left))
print("finite-volume right corner =", pair(sim_right))
print(f"largest profile error, 200 cells = {errors[0]:.1e}")
print(f"largest profile error, 400 cells = {errors[1]:.1e}")
for position in (-120.0, -60.0, 60.0, 120.0):
    value = profile(np.array([position]))[:, 0]
    print(f"x = {position:.0f} um: C = {pair(value)}")
print(f"J1 at contact, formula = {flux_formula:.3e} um/s")
print(f"J1 at contact, finite volume = {contact_flux[0]:.3e} um/s")
print(f"transfer of 1 to left, formula = {transfer_formula:.3f} um")
print(f"transfer of 1 to left, finite volume = {transfer_sim:.3f} um")
for eps, width, peak in spread:
    print(f"second eigenvalue {eps:.2f} D0: jump width = {width:.2f} um, "
          f"left peak C1 = {peak:.4f}")
print(f"Maxwell factors left, right = {g[0]:.4f}, {g[1]:.4f}")
print(f"contact u with these factors = {u_star:.4f}")
print("shifted left corner =", pair((u_star - left[1], left[1])))
print("shifted right corner =", pair((u_star - right[1], right[1])))
print("finite-volume jump there =", pair(g_right - g_left))
print(f"row 2 of D/D0 set to {mobility:.2f}: jump =", pair(mobile_jump))
print(f"particle spacing = {spacing:.1f} um, radius = {radius:.1f} um")
print(f"matrix equilibration time = {matrix_time:.0f} s")
print(f"its share of the anneal = {matrix_time / time:.4f}")
print(f"assumed particle diffusivity = {slow_ratio:.2f} D0")
print(f"particle equilibration time = {particle_time:.0f} s")
print(f"its share of the anneal = {particle_time / time:.4f}")
print(f"assumed interface energy = {surface_energy:.2f} J/m^2")
print(f"assumed molar volume = {molar_volume * 1e6:.1f} cm^3/mol")
print(f"capillary potential shift / RT = {capillary:.1e}")
print(f"assumed intrinsic imbalance = {imbalance:.2f} D0")
print(f"Kirkendall marker shift, estimate = {marker_shift:.2f} um")
print("done: every assertion held")
```

It prints:

```
D0 = 0.010 um^2/s = 1.0e-14 m^2/s
time = 100 h, temperature = 700 K
precipitate content of component 2, w = 0.30
diffusion length 2 sqrt(D0 t) = 120.0 um
eigenvalues of D/D0 = [1. 0.]
diffusing part of difference = (0.2000, 0.0000)
tie-line jump, right minus left = (-0.1000, 0.1000)
left end: C = (0.3000, 0.1000), u = 0.4000, f = 0.3333
left corner: C = (0.4000, 0.1000), u = 0.5000, f = 0.3333
right corner: C = (0.3000, 0.2000), u = 0.5000, f = 0.6667
right end: C = (0.4000, 0.2000), u = 0.6000, f = 0.6667
contact tie-line, matrix end = (0.5000, 0.0000)
contact tie-line, precipitate end = (0.2000, 0.3000)
finite-volume left corner = (0.4000, 0.1000)
finite-volume right corner = (0.3000, 0.2000)
largest profile error, 200 cells = 6.8e-06
largest profile error, 400 cells = 1.7e-06
x = -120 um: C = (0.3157, 0.1000)
x = -60 um: C = (0.3480, 0.1000)
x = 60 um: C = (0.3520, 0.2000)
x = 120 um: C = (0.3843, 0.2000)
J1 at contact, formula = -9.403e-06 um/s
J1 at contact, finite volume = -9.402e-06 um/s
transfer of 1 to left, formula = 6.770 um
transfer of 1 to left, finite volume = 6.770 um
second eigenvalue 0.04 D0: jump width = 16.97 um, left peak C1 = 0.3699
second eigenvalue 0.01 D0: jump width = 8.49 um, left peak C1 = 0.3820
Maxwell factors left, right = 0.5714, 0.2500
contact u with these factors = 0.4796
shifted left corner = (0.3796, 0.1000)
shifted right corner = (0.2796, 0.2000)
finite-volume jump there = (-0.1000, 0.1000)
row 2 of D/D0 set to 0.01: jump = (-0.0980, 0.0980)
particle spacing = 2.0 um, radius = 1.0 um
matrix equilibration time = 400 s
its share of the anneal = 0.0011
assumed particle diffusivity = 0.01 D0
particle equilibration time = 10000 s
its share of the anneal = 0.0278
assumed interface energy = 0.30 J/m^2
assumed molar volume = 14.0 cm^3/mol
capillary potential shift / RT = 1.4e-03
assumed intrinsic imbalance = 0.10 D0
Kirkendall marker shift, estimate = 0.68 um
done: every assertion held
```
